# Barrier and instability current of a perpendicular layer in a transverse field

**Q.** I have a perpendicular free layer that I switch with a spin-polarized current. If I add an in-plane field of a fifth of the anisotropy field, what happens to the energy barrier?

**A.** Take the layer as one rigid magnetic moment with direction $\mathbf m$, $|\mathbf m|=1$, saturation magnetization $M_s$, thickness $t$ and volume $V$. Let $H_K$ be the net perpendicular anisotropy field, demagnetization included, and $hH_K$ the applied field along $x$, with $0\le h<1$. In Gaussian units the energy density is $M_sH_K\,e$, with

$$e=-\tfrac12 m_z^2-h\,m_x .$$

Write $x=m_x$, $y=m_y$ and use $m_z^2=1-x^2-y^2$. Completing the square gives

$$e=-\tfrac12+\tfrac12(x^2+y^2)-hx=-\tfrac12(1+h^2)+\tfrac12 r^2,\qquad r^2=(x-h)^2+y^2 .$$

Seen from above, the upper well is a round bowl centred at $(h,0)$. To reach the lower well, $\mathbf m$ must cross the equator, which is the circle $x^2+y^2=1$. Its nearest point to the centre is $(1,0)$, at distance $1-h$, and the straight line to it climbs steadily. The barrier is therefore

$$E_b(h)=\tfrac12M_sH_KV(1-h)^2 .$$

For $h=0.2$ it falls to $0.64$ of its zero-field value. The drop starts as $2h$, because the field lowers the saddle energy in proportion to $h$ but the bottom of the well only in proportion to $h^2$.

**Q.** So the critical current should fall by a similar amount?

**A.** That needs a separate calculation, because the current does not lift the moment over a static barrier. It feeds energy into the precession, and the state becomes unstable when this outruns damping.

First the torque. A current density $J$ brings $J/e$ electrons per unit area and time ($e$ here is the elementary charge), each delivering spin angular momentum $\eta\hbar/2$, where $\eta$ is the efficiency. The layer holds angular momentum $M_st/\gamma$ per unit area, with $\gamma=e/(mc)$ for $g=2$ and electron mass $m$. Dividing the two gives a rate $\gamma a_J$, with

$$a_J=\frac{\hbar\eta J}{2eM_st},\qquad a=\frac{a_J}{H_K}.$$

I count $J$ positive when it drives $\mathbf m$ away from $+z$, and take the polarizer along $z$ and $\eta$ independent of angle. With time in units of $1/(\gamma H_K)$ and damping constant $\alpha$,

$$\dot{\mathbf m}=-\mathbf m\times\mathbf H+a\,\mathbf m\times(\mathbf m\times\hat{\mathbf z})+\alpha\,\mathbf m\times\dot{\mathbf m},\qquad \mathbf H=(h,0,m_z).$$

The sign is right: $\mathbf m\times(\mathbf m\times\hat{\mathbf z})=m_z\mathbf m-\hat{\mathbf z}$, whose $z$ component $m_z^2-1$ is never positive.

Without torque and damping,

$$\dot x=-m_zy,\qquad \dot y=m_z(x-h),\qquad \dot m_z=hy .$$

Seen from above, the orbits are circles about $(h,0)$. With $x-h=r\cos\psi$ and $y=r\sin\psi$, they are traversed at the rate $\dot\psi=m_z$.

Now let $\alpha$ and $a$ be small. Since $\mathbf H=-\partial e/\partial\mathbf m$, the energy changes as $\dot e=-\mathbf H\cdot\dot{\mathbf m}$. In the damping term I replace $\dot{\mathbf m}$ by $-\mathbf m\times\mathbf H$, then use $\mathbf H\cdot[\mathbf m\times(\mathbf m\times\mathbf B)]=-(\mathbf m\times\mathbf H)\cdot(\mathbf m\times\mathbf B)$:

$$\dot e=-\alpha|\mathbf m\times\mathbf H|^2+a(\mathbf m\times\mathbf H)\cdot(\mathbf m\times\hat{\mathbf z}).$$

The first factor is the squared speed, $\dot x^2+\dot y^2+\dot m_z^2=m_z^2r^2+h^2r^2\sin^2\psi$. For the second, $\mathbf m\times\hat{\mathbf z}=(y,-x,0)$, so the product is $m_z[y^2+x(x-h)]=m_z(r^2+hr\cos\psi)$.

Integrate over one turn with $dt=d\psi/m_z$. The pumping is $2\pi ar^2$, as the cosine averages out. The loss is $2\pi\alpha r^2A(r)$, with

$$A(r)=\frac1{2\pi}\int_0^{2\pi}\left(m_z+\frac{h^2\sin^2\psi}{m_z}\right)d\psi .$$

Balance requires $a=\alpha A(r)$. At the bottom of the well $m_z\to c=\sqrt{1-h^2}$ and $\langle\sin^2\psi\rangle=1/2$, so the threshold is $a_c=\alpha F$ with

$$F(h)=c+\frac{h^2}{2c}=\frac{1-h^2/2}{\sqrt{1-h^2}} .$$

Expanding, $F=(1-\tfrac12h^2)(1+\tfrac12h^2+\tfrac38h^4+\dots)=1+\tfrac18h^4+\dots$. The current does not fall. At $h=0.2$ it rises by the factor $1.0002$, and at $h=0.5$, where only a quarter of the barrier is left, by $1.010$.

**Q.** What makes the two responses so different?

**A.** The barrier depends on the distance to the saddle, which changes at first order in $h$. The threshold depends only on the bottom of the well, where two weakenings nearly cancel. Dividing the work per turn by the period $2\pi/c$ gives

$$\text{loss rate}=\alpha r^2\left(1-\tfrac12h^2\right),\qquad \text{pumping rate}=a\,r^2\sqrt{1-h^2}.$$

At $h=0.2$ the coefficients are $0.9800$ and $0.9798$. The softer well dissipates less, while the tilted moment is pumped less by a polarizer along $z$. Both coefficients fall by $h^2/2$ at lowest order.

The remaining rise has a definite sign. In the $xz$ plane a rotation $\delta\theta$ moves the projection by $c\,\delta\theta$, so the energy is $\tfrac12c^2\delta\theta^2$ and the stiffness is $1-h^2$. In the perpendicular direction the stiffness is 1. The loss coefficient is their arithmetic mean, and the pumping coefficient $c$ equals their geometric mean. Hence $F\ge1$, with equality at $h=0$.

**Q.** The torque also shifts the equilibrium. Could that spoil so fine a cancellation?

**A.** The full linearization answers this. Let $\mathbf T$ be the right-hand side without damping:

$$T_x=m_z(-y+ax),\qquad T_y=m_z(x-h+ay).$$

In the upper well it vanishes at $y=ax$ and $x=h-ay$, so $x=h/(1+a^2)$. Then $x^2+y^2=q$ and $m_z^2=1-q$, with $q=h^2/(1+a^2)$. The brackets vanish there, so only their derivatives survive, and the Jacobian of $\mathbf T$ is

$$L=m_z\begin{pmatrix}a&-1\\1&a\end{pmatrix}.$$

Solving the Gilbert equation for the velocity gives $(1+\alpha^2)\dot{\mathbf m}=\mathbf T+\alpha\,\mathbf m\times\mathbf T$. As $\mathbf T$ is tangent to the sphere, $T_z=-(xT_x+yT_y)/m_z$, and $\mathbf m\times$ acts on $(T_x,T_y)$ as

$$R=\begin{pmatrix}-xy/m_z&-m_z-y^2/m_z\\ m_z+x^2/m_z&xy/m_z\end{pmatrix}.$$

Since $R$ has zero trace, the diagonal part of $L$ does not contribute to $\operatorname{tr}(RL)$. The rest gives $m_z(R_{xy}-R_{yx})=-(2m_z^2+q)=-(2-q)$. The trace of the full Jacobian is therefore

$$\frac{2a\sqrt{1-q}-\alpha(2-q)}{1+\alpha^2}.$$

Because $R$ is a quarter-turn in the tangent plane, $\det(1+\alpha R)=1+\alpha^2$. The full determinant is thus $m_z^2(1+a^2)/(1+\alpha^2)=(1+a^2-h^2)/(1+\alpha^2)>0$. Stability is lost when the trace changes sign, through a growing precession, at

$$a=\alpha\,\frac{1-q/2}{\sqrt{1-q}} .$$

This holds at any damping within the model. It reduces to $\alpha F(h)$ when $a^2\ll1-h^2$. Near $h=1$, where $a\approx\alpha/(2c)$, that means $\alpha\ll1-h^2$. For $h=0.95$ and $\alpha=0.05$ the weak-damping factor is $1.757$ and the full one $1.711$. For $h=0.2$ and $\alpha=0.01$ the two differ by $4\times10^{-8}$.

**Q.** Does instability mean that the layer switches?

**A.** For modest fields in this model, yes. Growth continues if larger orbits need no more torque than small ones. At $h=0$, $A(r)=\sqrt{1-r^2}$, which falls. For other fields consider the orbit through the saddle, $r=1-h$. There $m_z^2=1-h^2-r^2-2hr\cos\psi$ becomes $2h(1-h)(1-\cos\psi)$, so $m_z=2g\sin(\psi/2)$ with $g=\sqrt{h(1-h)}$. The averages $\langle\sin(\psi/2)\rangle=2/\pi$ and $\langle\sin(\psi/2)\cos^2(\psi/2)\rangle=2/(3\pi)$ give

$$A(1-h)=\frac{4g}{\pi}+\frac{4h^2}{3\pi g}.$$

At $h=0.2$ this is $0.55$, well below $F$. A scan of 60 radii at each of $h=0.1$, $0.2$, $0.5$ and $0.7$ found no orbit harder to sustain than the bottom one. Above $h=0.728$ the saddle orbit is the harder one. A current between the two thresholds can then sustain a steady precession instead of switching.

Once above the saddle energy, an orbit visits both hemispheres symmetrically. The pumping power is odd in $m_z$ and cancels over a turn, so damping returns the moment to one of the wells. From the upper well it is pumped out again; in the lower one the torque adds to the damping, and it stays.

I followed the full equation for $h=0.2$ and $\alpha=0.03$, starting $0.05$ from the well centre. At $0.95$ of threshold the run ended at $m_z=0.980$, and at $1.05$ it ended at $-0.980$.

**Q.** What are the numbers for a device?

**A.** Take rough typical values for a CoFeB/MgO perpendicular junction: $M_s=1000$ emu/cm³, $t=1.5$ nm, diameter 30 nm, $H_K=4$ kOe, $\alpha=0.01$, $\eta=0.6$ and 300 K. The transverse field is 0.8 kOe, so $h=0.2$.

The zero-field barrier $\tfrac12M_sH_KV$ is $51.2\,k_BT$, or 1.32 eV. The field reduces it to $0.64\times51.2=32.8\,k_BT$, or 0.85 eV. At zero current, and with the attempt rate held fixed, thermal escape becomes $10^8$ times faster.

Setting $a_J=\alpha H_KF$ gives the current density

$$J_c=\frac{2e}{\hbar}\,\frac{\alpha}{\eta}\,M_stH_K\,F .$$

With $M_stH_K=1000\times(1.5\times10^{-7})\times4000$ erg/cm², $\hbar$ in erg s and $e$ in coulombs, this is $3.04$ MA/cm² ($3.04\times10^{10}$ A/m²) at zero field. The current is $21.5$ µA, and the transverse field adds only about $0.0045$ µA.

**Q.** Could I measure that increase?

**A.** Hardly, because the cancellation at order $h^2$ needs an axial polarizer and a constant efficiency. Your junction has neither. The field must also lie very exactly in the plane: a tilt of $0.1^\circ$ gives it a normal component of $0.00035\,H_K$, which shifts the threshold by about $0.0004$, more than the ideal increase.

Suppose the torque per volt is constant and the conductance varies as $1+\chi\cos\theta$, where $\theta$ is the angle between the layers. Then $F$ applies to the voltage. At fixed current, $a$ is replaced by $a/(1+\chi m_z)$ for parallel-to-antiparallel switching. On a small orbit $m_z\approx c-(hr/c)\cos\psi$, so the torque strength varies in step with the term $hr\cos\psi$ in the pumping, which no longer averages out:

$$\frac{a}{1+\chi c}+\frac{a\chi h^2}{2c(1+\chi c)^2}=\alpha F .$$

To order $h^2$ each term on the left adds a relative $\chi h^2/[2(1+\chi)]$, so

$$a_c\approx\alpha(1+\chi)\left[1-\frac{\chi h^2}{1+\chi}\right].$$

For antiparallel-to-parallel switching, $\chi$ changes sign. Equal electrodes of polarization $0.6$ give $\chi=0.36$. The eigenvalues of the full equation then put the ratio of the threshold at $h=0.2$ to that at zero field at $0.9895$ for the first direction and $1.0232$ for the second. The zero-field currents themselves are multiplied by $1+\chi=1.36$ and $1-\chi=0.64$.

The field also tilts the reference layer. For a polarizer $\mathbf p=(\sin\beta,0,\cos\beta)$, the $x$ part adds $\sin\beta\,[-m_z^2r\cos\psi+hr^2\sin^2\psi]$ to the pumping product. Integrated with $dt=d\psi/m_z$ and the same expansion of $m_z$, each term gives $\pi r^2(h/c)\sin\beta$. The pumping per turn becomes $2\pi ar^2(\mathbf m\cdot\mathbf p)/c$, and

$$a_c=\alpha\,\frac{1-h^2/2}{\mathbf m\cdot\mathbf p},\qquad \mathbf m\cdot\mathbf p=c\cos\beta\pm h\sin\beta .$$

The upper sign is for parallel-to-antiparallel switching. A reference anisotropy field of 10 kOe, an assumed value, gives $\sin\beta=0.08$ and factors of $0.987$ and $1.020$. Either effect outweighs the ideal $0.0002$ by at least fifty times, and for one switching direction it reverses the sign. The two do not simply multiply, because the tilt changes the angle between the layers. Taken together at fixed current they give $0.983$ and $1.066$.

**Q.** How close is the rest of the model to a real junction?

**A.** Several neglected effects can be estimated. One is second-order anisotropy. An added energy $\tfrac14\kappa(1-m_z^2)^2$ with $\kappa=0.05$ changes the field-induced factor to $1.004$, and with $\kappa=-0.05$ to $0.996$, so this term also outweighs the ideal rise, and its sign decides the direction. A field-like torque of $0.3$ times the main one, acting as a field along $+z$, raises the thresholds with and without the transverse field by about $0.3\%$, and their ratio becomes $1.0003$ instead of $1.0002$. The current's own magnetic field at the rim, 2.9 Oe, is small beside $H_K$. At a resistance–area product of 5 Ω µm² the voltage is 0.15 V, or 0.21 V with the factor $1.36$ on the current, well below the rough 1 V at which thin MgO barriers fail.

The rigid moment is the less secure assumption. With an exchange stiffness of $10^{-6}$ erg/cm the wall width is 22 nm, not much less than the diameter. A straight wall across the disc would cost about $61\,k_BT$ at zero field and $43\,k_BT$ at $h=0.2$. Both exceed the rigid-rotation barriers, but they assume the wall profile of an infinite film, which does not fit in a disc this small. Let the profile relax inside the disc, varying in one direction only and with demagnetization kept as a local anisotropy. The barrier is then about $50\,k_BT$ at zero field, 2% below rigid rotation, and remains about $33\,k_BT$ at $h=0.2$.

**Q.** And temperature? My pulses are not infinitely sharp tests of stability.

**A.** Before the pulse, the thermal orbit in the well at $h=0.2$ has an rms radius of $0.14$. At that radius the orbit threshold is $0.990\,\alpha$, both with and without the field, so this starting spread leaves the comparison of these thresholds nearly unchanged. During the pulse the spread does not stay that small: near threshold the current cancels most of the damping, and over several nanoseconds thermal kicks drive much larger orbits. Measured switching currents at 300 K therefore need not follow $F$ to a fraction of a percent, even for pulses of a few nanoseconds.

Pulse length matters too. Half the trace is the growth rate of the amplitude. At a current a small fraction $\delta$ above threshold, the amplitude grows by a factor $e$ in about $1.4\ \text{ns}/\delta$, where 1.4 ns is $1/(\alpha\gamma H_K)$. Well below threshold, long pulses switch by thermal escape, which involves the whole climb to the saddle. For weak damping, the current cancels a fraction $a/[\alpha A(r)]$ of the loss on each orbit, while the thermal kicks are unchanged. The effective barrier is therefore
$$\tfrac12M_sH_KV\int 2r\left[1-\frac{a}{\alpha A(r)}\right]dr,$$
taken from the bottom of the well to the saddle orbit, or to the radius where the bracket vanishes if that comes first. In the example, an effective barrier of $20\,k_BT$ is reached at $0.38$ of the zero-temperature threshold without the transverse field and at $0.31$ with $h=0.2$. These currents match the barriers only; the attempt rate also depends on the field, so the currents for equal switching time differ somewhat. A fall measured with long pulses would therefore not contradict $F$, which describes the loss of stability without thermal help.

## Calculated quantities

```
h, barrier ratio, threshold factor (no unit):
  0.1  0.8100  1.000013
  0.2  0.6400  1.000208
  0.3  0.4900  1.001112
  0.5  0.2500  1.010363
h^4/8 at h=0.2: 0.000200
loss rate/(alpha r^2), small orbit: 0.98000
pumping rate/(a r^2), small orbit: 0.97979
saddle-orbit threshold/alpha, h=0.2: 0.5517
h where saddle orbit becomes harder: 0.7281
final mz at 0.95, 1.05 of threshold: 0.9798, -0.9798
  (trajectories: h=0.2, alpha=0.03)
h=0.95, alpha=0.05: weak factor 1.7574
  same case, exact factor: 1.7113
Ms: 1000 emu/cm3;  HK: 4.0 kOe
thickness: 1.5 nm;  diameter: 30 nm
alpha: 0.01;  eta: 0.6;  temperature: 300 K
transverse field: 0.80 kOe (h=0.2)
barrier at h=0: 51.20 kT = 1.324 eV
barrier at h=0.2: 32.77 kT = 0.847 eV
Boltzmann escape factor grows by: 1.01e+08
critical current density, h=0: 3.0385 MA/cm2
critical current density, h=0.2: 3.0392 MA/cm2
critical current, h=0: 21.478 uA
critical current, h=0.2: 21.483 uA
precession frequency, h=0 and 0.2: 11.20, 10.97 GHz
damping time 1/(alpha gamma HK): 1.42 ns
Neglected effects, threshold(h=0.2)/threshold(0):
  ideal model, alpha=0.01: 1.000208
  exact minus weak-damping: -4.3e-08
  fixed current, chi=0.36, P to AP: 0.9895
  fixed current, chi=0.36, AP to P: 1.0232
  reference field: 10 kOe, tilt 4.59 deg
  reference tilt, P to AP: 0.9873
  reference tilt, AP to P: 1.0201
  field-like ratio 0.3: 1.00033
  (field-like, threshold/alpha at h=0: 1.00301)
  second-order anisotropy 0.05: 1.00415
rms thermal orbit radius, h=0.2: 0.1406
orbit threshold/alpha there, h=0: 0.9901
orbit threshold/alpha there, h=0.2: 0.9901
exchange stiffness: 1e-06 erg/cm
wall width pi*sqrt(A/K): 22.2 nm
wall barrier, h=0 and 0.2: 61.5, 43.4 kT
Oersted field at rim: 2.86 Oe
junction voltage at RA=5 ohm um2: 0.152 V
```
